# Symmetry-mode decomposition of a distorted perovskite: tetragonal BaTiO3 as example

When cubic BaTiO3 becomes tetragonal, its cell lengthens along one axis and its ions shift against each other along that axis, so that the crystal becomes polar. Suppose the crystal is given as a cell and five sets of fractional coordinates, in some order and from some origin. The cell edges show the lengthening, but the coordinates do not show the shifts directly. How large is the distortion, which symmetry does it have, and which part of the coordinate list is only a choice of origin or a change of cell shape?

To answer, the distorted crystal is compared with its undistorted parent, and the difference is written as a sum of patterns that each belong to one irreducible representation (irrep) of the parent's symmetry group. In Landau theory the amplitudes of these patterns are the components of the order parameters.

## The example by hand

The cubic parent has edge $a_0=4.00$ Å and these sites, in fractional coordinates:

- Ba at $(0,0,0)$ and Ti at $(\tfrac12,\tfrac12,\tfrac12)$
- apical O at $(\tfrac12,\tfrac12,0)$
- equatorial O at $(\tfrac12,0,\tfrac12)$ and $(0,\tfrac12,\tfrac12)$

"Apical" means that the neighbouring Ti lie above and below along $z$, the tetragonal axis. The distorted crystal has edges $a=3.98$ Å and $c=4.08$ Å. Its parameters are round model values of the BaTiO3 type, neither measured nor computed from first principles. The ratio $c/a=1.025$ exaggerates the tetragonal strain; the real crystal at room temperature has about 1.01. Its atoms are listed as

1. O $(0.87,\,0.21,\,0.17)$
2. Ba $(0.37,\,0.21,\,0.68)$
3. O $(0.37,\,0.71,\,0.17)$
4. Ti $(0.87,\,0.71,\,0.20)$
5. O $(0.87,\,0.71,\,0.65)$

**Matching.** There is one Ba, so it fixes a first guess for the origin: $(0.37,0.21,0.68)$. Subtract this from every atom and add whole lattice vectors where needed. Ti goes to $(0.50,0.50,-0.48)$, which is equivalent to $(0.50,0.50,0.52)$: the Ti site, displaced by $+0.02$ along $z$. Atom 5 goes to $(0.50,0.50,-0.03)$, the apical site displaced by $-0.03$. Atoms 1 and 3 go to $(0.50,0,0.49)$ and $(0,0.50,0.49)$, the equatorial sites displaced by $-0.01$. In the order Ba, Ti, apical O, equatorial O, equatorial O, the fractional $z$ displacements are

$$(0,\;0.02,\;-0.03,\;-0.01,\;-0.01).$$

**Strain.** Stretching a crystal homogeneously leaves its fractional coordinates unchanged. The fractional differences above therefore contain no strain. The change of cell is recorded separately:

$$\varepsilon_{xx}=\varepsilon_{yy}=\frac{3.98}{4.00}-1=-0.005,\qquad \varepsilon_{zz}=\frac{4.08}{4.00}-1=0.020.$$

**Origin.** Ba has zero displacement only because it was used as the origin. A treatment that favours no atom subtracts the mean, $-0.03/5=-0.006$. Multiplying by the parent edge then gives lengths:

$$u=(0.024,\;0.104,\;-0.096,\;-0.016,\;-0.016)\ \text{Å}.$$

The sum is zero. The origin shift becomes $(0.37,0.21,0.674)$.

**Modes.** Five $z$ displacements with zero sum and equal equatorial entries leave three free numbers. Three orthogonal patterns of unit length that span them are

$$e_1=\frac{(4,-1,-1,-1,-1)}{\sqrt{20}},\quad e_2=\frac{(0,3,-1,-1,-1)}{\sqrt{12}},\quad e_3=\frac{(0,0,2,-1,-1)}{\sqrt6}.$$

They move Ba against the rest, Ti against the oxygens, and apical against equatorial oxygen. These are centred, unweighted versions of the Last, Slater and Axe modes. Since the patterns are orthonormal, each amplitude is a scalar product $Q_m=e_m\cdot u$:

$$Q_1=\frac{4(0.024)-0.104+0.096+0.016+0.016}{\sqrt{20}}=\frac{0.120}{4.472}=0.0268\ \text{Å},$$

$$Q_2=\frac{3(0.104)+0.096+0.016+0.016}{\sqrt{12}}=\frac{0.440}{3.464}=0.1270\ \text{Å},$$

$$Q_3=\frac{2(-0.096)+0.016+0.016}{\sqrt6}=\frac{-0.160}{2.449}=-0.0653\ \text{Å}.$$

The total amplitude follows from either set of numbers:

$$A^2=\sum_j|u_j|^2=\sum_m Q_m^2=0.02112\ \text{Å}^2,\qquad A=0.1453\ \text{Å}.$$

In this basis the largest part is Ti moving against oxygen. The ranking depends on the basis: the pattern $(-1,-1,4,-1,-1)/\sqrt{20}$, apical oxygen against the rest, has amplitude $-0.107$ Å and is the largest part of a basis that starts from it and continues with Ti and Ba. The negative $Q_3$ says that the apical oxygen moves further down than the equatorial ones.

It remains to state each step for a general distortion, and to show that the three patterns belong to one irrep.

## Separating strain from displacement

Assume that the distorted crystal has as many atoms per cell as the parent, and that its lattice vectors correspond one to one to the parent's. Every parent cell is then distorted alike, so only zone-centre modes can occur. Patterns that alternate from cell to cell, such as octahedral rotations, need a larger cell and are not covered here.

Let the columns of $L_0$ and $L$ be the parent and distorted lattice vectors. A parent atom sits at $r_j=L_0x_j$. Let $p(j)$ be its partner in the distorted list, $s$ the origin shift and $n_j$ an integer vector. Define the internal displacement by

$$u_j=L_0\,(x'_{p(j)}-x_j-s-n_j). \tag{1}$$

Solving for $x'_{p(j)}$ and multiplying by $L$ gives the actual position

$$r'_j=Lx'_{p(j)}=F(r_j+u_j)+Ls+Ln_j,\qquad F=LL_0^{-1}. \tag{2}$$

The last term is a lattice vector and $Ls$ is a rigid translation. The matrix $F$ still contains any rotation of the laboratory axes. Write $F=\Omega U$ with $\Omega$ orthogonal and $U$ symmetric and positive. Then

$$F^TF=U\Omega^T\Omega U=U^2,\qquad U=(F^TF)^{1/2}. \tag{3}$$

The positive square root is unique, so $U$ does not depend on how the crystal is turned. The strain is $\varepsilon=U-1$. If $L$ and $L_0$ have the same handedness, $\det\Omega=+1$ and the crystal is $U(r_j+u_j)$ up to rigid motion. If the handedness differs, $\det\Omega=-1$ and $U(r_j+u_j)$ is the mirror image of the crystal.

Subtracting raw Cartesian positions would instead give, for a purely strained crystal, the "displacement" $\varepsilon r_j$. With the present strain this is $(-0.01,-0.01,0.04)$ Å for Ti and zero for Ba. After centring, its polar part has amplitude 0.0465 Å, about a third of the true $A$, although no atom has moved inside its cell. The result is also ambiguous: replacing an atom by its copy one lattice vector $t$ away adds $\varepsilon t$. Equation (1) gives zero for this crystal.

## Matching and origin

The permutation, integers and shift are chosen to minimize

$$J=\sum_j|L_0(x'_{p(j)}-x_j-s-n_j)|^2, \tag{4}$$

where $p$ may exchange only atoms of the same species. Two partial problems are easy.

- With $s$ fixed, each candidate pair has its own best $n_j$. For a cubic cell this means rounding each fractional difference to the nearest integer; in a skewed cell neighbouring images must be compared too. The best $p$ is then a linear assignment problem within each species.
- With $p$ and $n_j$ fixed, setting $\partial J/\partial s=0$ gives $L_0^TL_0\sum_j(x'_{p(j)}-x_j-s-n_j)=0$. Since $L_0$ is invertible, $s$ is the mean of $x'_{p(j)}-x_j-n_j$, and hence $\sum_ju_j=0$.

Start with $s$ from an atom of the rarest species and alternate the two steps until $J$ stops falling. Neither step can raise $J$. The procedure may in principle stop at a local minimum, so if the rarest species has several atoms, each serves as a start and the lowest $J$ is kept.

With a single Ba there is a simple sufficient condition for the right match. Let $v_j$ be the true displacement relative to Ba, measured in the parent frame, and $d$ the shortest distance between like atoms in the parent, periodic copies included. Suppose $|v_j|<d/4$ for all $j$. In the first pass each atom is within $d/4$ of its own site and more than $3d/4$ from any other like site, so the true assignment is the cheapest. After centring,

$$u_j=v_j-\frac1N\sum_kv_k=\frac1N\sum_k(v_j-v_k),\qquad |u_j|\le\max_k|v_j-v_k|<\frac d2, \tag{5}$$

with $N=5$ atoms. Each atom is still nearer to its own site than to any other, so the match stays right.

Here $d=2.828$ Å is the oxygen–oxygen distance. The condition allows 0.707 Å, while the largest displacement relative to Ba is 0.120 Å. A brute-force search over shifts and oxygen permutations finds the same minimum, $J=0.02112$ Å$^2$.

At the minimum $J=A^2$, so the mean-free origin gives the smallest total amplitude. For displacements $v_j=u_j+\bar v$ measured from another origin,

$$\sum_j|v_j|^2=\sum_j|u_j|^2+2\bar v\cdot\sum_ju_j+N|\bar v|^2=A^2+N|\bar v|^2, \tag{6}$$

because the middle sum vanishes. With Ba held fixed, $|\bar v|=0.024$ Å and the amplitude is $\sqrt{0.02112+5(0.024)^2}=0.1549$ Å. The excess is a rigid translation. Total amplitudes can therefore be compared only if they use the same origin convention. They also need the same parent cell, since by equation (1) $A$ and every $Q_m$ are proportional to $a_0$. The mode amplitudes $Q_m$ do not change with the origin, because the entries of each $e_m$ sum to zero. The choice here weights all atoms equally; fixing the centre of mass would be a different convention.

## How the parent symmetry acts

The cubic point group has 48 operations $g$. Their matrices $R$ are the signed permutation matrices: each row and column has one nonzero entry, $\pm1$. With the origin at Ba, $g$ takes site $j$ to a site $gj$ of the same species, up to a lattice vector. It carries the displacement along and turns it:

$$(D(g)u)_{gj}=Ru_j. \tag{7}$$

The $D(g)$ are $15\times15$ orthogonal matrices. They turn a uniform translation into a uniform translation, so the mean-free displacements also form an invariant space. Removing the origin shift thus does not mix irreps.

Two irreps are needed. In $T_{1u}$ (also called $\Gamma_4^-$) the matrices are $R$ itself, as for a polar vector. In $T_{2u}$ ($\Gamma_5^-$) they are $\pi(R)R$, where $\pi=\pm1$ is the parity of the permutation of the axes, signs ignored. How often does each occur?

An atom contributes to the trace of $D(g)$ only if it stays on its site, and then it contributes $\mathrm{tr}R$. Ba and Ti always stay. An oxygen stays when its bond axis is mapped to itself or its reverse, so the number $f$ of oxygens that stay is the number of axes the permutation leaves in place. Sort the 48 operations by permutation:

- identity permutation, $\pi=1$, 8 sign choices: $f=3$. The trace is a sum of three independent signs, so the average of $(\mathrm{tr}R)^2$ is 3.
- three exchanges of two axes, $\pi=-1$, 24 operations: $f=1$ and $(\mathrm{tr}R)^2=1$.
- two cyclic permutations, $\pi=1$, 16 operations: $f=0$ and $\mathrm{tr}R=0$.

The multiplicity of an irrep is the group average of its character times the character of $D$. For Ba, and likewise for Ti,

$$m(T_{1u})=\frac{8\cdot3+24}{48}=1,\qquad m(T_{2u})=\frac{8\cdot3-24}{48}=0. \tag{8}$$

The first result also shows that $R$ is irreducible, since its squared character averages to 1. The same holds for $\pi R$. For the three oxygens,

$$m(T_{1u})=\frac{8\cdot3\cdot3+24}{48}=2,\qquad m(T_{2u})=\frac{8\cdot3\cdot3-24}{48}=1. \tag{9}$$

In total there are four copies of $T_{1u}$ and one of $T_{2u}$. They fill $4\cdot3+3=15$ dimensions, so no other irrep occurs. One $T_{1u}$ copy is the uniform translation.

## Projecting on an irrep

For an irrep of dimension $d_\Gamma$ with character $\chi_\Gamma$, the projector is

$$P_\Gamma=\frac{d_\Gamma}{48}\sum_g\chi_\Gamma(g)\,D(g). \tag{10}$$

Characters are real here; for complex ones $\chi_\Gamma^*$ is used. To separate the $x$, $y$ and $z$ partners of $T_{1u}$ as well, use

$$P_{ab}=\frac{3}{48}\sum_gR_{ab}\,D(g). \tag{11}$$

To see what this does, take partners $w_x,w_y,w_z$ of one $T_{1u}$ copy, which transform as $D(g)w_c=\sum_hR_{hc}w_h$. Then

$$P_{ab}w_c=\frac{3}{48}\sum_h\Big(\sum_gR_{ab}R_{hc}\Big)w_h. \tag{12}$$

If $h\ne a$, the two entries lie in different rows, whose signs are independent, and the inner sum cancels. If $h=a$ but $c\ne b$, one factor vanishes, because a row has a single nonzero entry. If $h=a$ and $c=b$, the product is 1 for a third of the operations, so the sum is 16. Hence

$$P_{ab}w_c=\delta_{bc}\,w_a. \tag{13}$$

For $T_{2u}$ partners the inner sum has an extra factor $\pi(R)$. The same cancellations leave only $h=a$, $c=b$. There the 16 operations belong to two permutations, one even and one odd, and they cancel. So $P_{ab}$ removes $T_{2u}$. The operator $P_{zz}$ keeps the $z$ partners of all $T_{1u}$ copies, and $P_{xz}$ turns a $z$ partner into its $x$ partner. Setting $a=b$ and summing gives equation (10) for $T_{1u}$.

## Why the tetragonal distortion is purely $T_{1u}$

The entry $R_{zz}$ is $+1$ for eight operations, which keep the direction $+z$ and form the group $C_{4v}$. It is $-1$ for eight others, each of which is the inversion times one of the first eight. It is zero for the rest. All site coordinates are 0 or $\tfrac12$, so inversion returns each site to itself up to a lattice vector and reverses its displacement: $D(\text{inversion})=-1$. This sign cancels the $-1$ from $R_{zz}$, and

$$P_{zz}=\frac{3}{48}\cdot2\sum_{h\in C_{4v}}D(h)=\frac18\sum_{h\in C_{4v}}D(h). \tag{14}$$

A crystal of space group P4mm in this cell is unchanged by these eight operations, apart from a possible translation. Centring removes the translation, so $D(h)u=u$ for all eight and $P_{zz}u=u$. The displacement is therefore purely $T_{1u}$, with its order parameter along $z$, and the $T_{2u}$ amplitude vanishes by symmetry, whatever the size of the displacements.

Equation (14) also gives the form of the patterns. The half-turn about $z$ keeps every site and reverses $x$ and $y$ displacements, so these average to zero. The quarter-turn exchanges the equatorial oxygens, so their $z$ displacements become equal. Four free numbers remain, one of them the translation.

## Choosing modes among the copies

Symmetry fixes the four-dimensional space of $T_{1u}$ $z$ partners, and the condition $\sum_ju_j=0$ cuts it down to a three-dimensional space of optical $z$ modes, but neither fixes a basis in it. A definite basis comes from projecting single-atom displacements with $P_{zz}$ and orthogonalizing them in a stated order: translation, Ba, Ti, apical O. For Ba,

$$(1,0,0,0,0)-\tfrac15(1,1,1,1,1)=\tfrac15(4,-1,-1,-1,-1)\propto e_1. \tag{15}$$

For Ti, the component along $e_1$ is $-1/\sqrt{20}$, and subtracting it gives

$$(0,1,0,0,0)-\tfrac15(1,1,1,1,1)+\tfrac1{20}(4,-1,-1,-1,-1)=\tfrac14(0,3,-1,-1,-1)\propto e_2. \tag{16}$$

The vectors treated so far span motions of Ba alone, of Ti alone, and of all three oxygens together. Removing these from the apical displacement leaves $\tfrac13(0,0,2,-1,-1)\propto e_3$. The $x$ and $y$ partners follow from $P_{xz}$ and $P_{yz}$.

Each mode is normalized to $\sum_j|e_j|^2=1$ over one primitive cell, so amplitudes are lengths. Another orthonormal basis would mix $Q_1,Q_2,Q_3$ but leave $A$ unchanged. The basis-free description is $A$ together with the pattern $u/A$, here $(0.165,0.716,-0.661,-0.110,-0.110)$. The modes are not vibrational eigenmodes: no forces or masses have entered.

Strain is decomposed in the same way, with $\varepsilon\to R\varepsilon R^T$. With the norm $(\sum_{ab}\varepsilon_{ab}^2)^{1/2}$, the volume part $A_{1g}$ and the tetragonal part $E_g$ are

$$\frac{\varepsilon_{xx}+\varepsilon_{yy}+\varepsilon_{zz}}{\sqrt3}=\frac{0.010}{\sqrt3}=0.0058,\qquad \frac{2\varepsilon_{zz}-\varepsilon_{xx}-\varepsilon_{yy}}{\sqrt6}=\frac{0.050}{\sqrt6}=0.0204. \tag{17}$$

The shear part $T_{2g}$ is zero. The volume part depends strongly on the chosen parent edge: it vanishes for $a_0=(2a+c)/3=4.013$ Å and changes sign beyond, while $E_g$ only scales as $1/a_0$. Inversion leaves strain unchanged but reverses every $Q$. In a Landau expansion about the cubic parent, the lowest coupling between them is therefore linear in strain and quadratic in $Q$.

## Checking a decomposition

A decomposition should reproduce the crystal. In fractional units Ti is displaced by $0.026$ and apical oxygen by $-0.024$, so the apical bonds are

$$(0.5+0.026+0.024)\,4.08=2.244\ \text{Å},\qquad (0.5-0.026-0.024)\,4.08=1.836\ \text{Å}.$$

The four equatorial bonds are 1.994 Å. These agree with the distances computed from the original list.

It should also not depend on how the crystal is described. If the cell axes are relabelled by a cubic operation $R$, each triple $(Q_x,Q_y,Q_z)$ must turn into $RQ$, with $A$ unchanged. The numerical check confirms the rule $Q\to RQ$ for all 48 settings; the sum of the squared amplitudes is then unchanged because $R$ is orthogonal. In particular, the domain with opposite polarization has $-Q$ and the same $A$.

Finally, the method must find another irrep when one is present. Add $+0.01$ and $-0.01$ to the fractional $z$ coordinates of the two equatorial oxygens. This breaks the fourfold axis, and the $T_{2u}$ amplitude becomes $\sqrt2\,(0.04)=0.0566$ Å, while the $T_{1u}$ amplitude stays at 0.1453 Å. A nonzero $T_{2u}$ amplitude in a structure reported as P4mm would thus show that the coordinates, the match or the stated symmetry is wrong.

## Table of computed values

```
parent edge: 4.00 angstrom
distorted edges a, c: 3.98, 4.08 angstrom
input atoms, fractional coordinates:
  input 1 O: 0.8700 0.2100 0.1700
  input 2 Ba: 0.3700 0.2100 0.6800
  input 3 O: 0.3700 0.7100 0.1700
  input 4 Ti: 0.8700 0.7100 0.2000
  input 5 O: 0.8700 0.7100 0.6500
input atom matched to each parent site:
  Ba at 0.0 0.0 0.0: input 2
  Ti at 0.5 0.5 0.5: input 4
  O apical at 0.5 0.5 0.0: input 5
  O equatorial 1 at 0.5 0.0 0.5: input 1
  O equatorial 2 at 0.0 0.5 0.5: input 3
origin shift (fractional): 0.3700 0.2100 0.6740
shortest like-atom distance: 2.8284 angstrom
quarter of it: 0.7071 angstrom
largest displacement relative to Ba: 0.1200 angstrom
lowest J, brute force: 0.021120 angstrom^2
J from matching: 0.021120 angstrom^2
strain xx, yy, zz: -0.0050 -0.0050 0.0200
strain amplitudes A1g, Eg, T2g: 0.005774 0.020412 0.000000
irrep multiplicities: 4 T1u, 1 T2u
centred z displacements u (angstrom) and pattern u/A:
  Ba: 0.0240 0.1651
  Ti: 0.1040 0.7156
  O apical: -0.0960 -0.6606
  O equatorial 1: -0.0160 -0.1101
  O equatorial 2: -0.0160 -0.1101
unit z modes, atoms in parent order:
  Ba against rest: 0.8944 -0.2236 -0.2236 -0.2236 -0.2236
  Ti against O: 0.0000 0.8660 -0.2887 -0.2887 -0.2887
  apical against equatorial O: 0.0000 0.0000 0.8165 -0.4082 -0.4082
z amplitudes Q:
  Ba against rest: 0.02683 angstrom
  Ti against O: 0.12702 angstrom
  apical against equatorial O: -0.06532 angstrom
total amplitude A: 0.14533 angstrom
T1u amplitude: 0.14533 angstrom
T2u amplitude: 0.00000 angstrom
amplitude with Ba fixed: 0.15492 angstrom
control T1u, T2u: 0.14533, 0.05657 angstrom
false T1u from pure strain: 0.04648 angstrom
six Ti-O bonds (angstrom): 1.8360 1.9938 1.9938 1.9938 1.9938 2.2440
```
